The Two-Band Gap Loop and Midgap Decay in GaAs

**1. Two decay constants for one energy**

Take a gap of 1.42 eV and a conduction mass of 0.067 m0, rough values for GaAs, and let an electron from a metal contact enter the semiconductor at normal incidence, at an energy in the middle of the gap. If only the conduction band is considered, its amplitude decays with the constant 1.117 nm⁻¹, and at a depth of 3 nm a fraction 1.2 × 10⁻³ of the density is left. If the valence band is treated on the same footing, the constant is 0.790 nm⁻¹ and the fraction is 8.7 × 10⁻³, seven times as much. The two constants differ by a factor √2, which does not depend on the mass or the gap. It follows from the way in which the two bands are connected through the gap.

**2. The two-band Hamiltonian**

An electron in a crystal obeys [p²/2m0 + V]ψ = Eψ, where V is periodic and m0 is the free-electron mass. Spin-orbit coupling is left out until Section 8. Let the wave vector k lie along x, and write ψ = exp(ikx) u with u periodic. Since p acting on exp(ikx)u gives exp(ikx)(p + ħk)u, the periodic part obeys

[p²/2m0 + V + ħk pₓ/m0 + ħ²k²/2m0] u = E u. (1)

At k = 0 let u_c and u_v be the normalized states at the conduction and valence edges, with energies +Eg/2 and −Eg/2. Energy is thus measured from midgap. In GaAs the valence edge is degenerate; u_v is the member that pₓ couples to u_c. We expand u = a u_c + b u_v and neglect all other bands.

The edge states can be chosen real. The diagonal elements of pₓ then vanish, because the integral of u ∂u/∂x over a cell is half the integral of ∂(u²)/∂x, which is zero for a periodic function. The element between the two states is imaginary, and a factor ±i absorbed into u_v makes it real and positive. Define

P = ħ|⟨u_c|pₓ|u_v⟩|/m0. (2)

In the symmetric model the term ħ²k²/2m0 is also dropped; Section 7 restores it. Projecting Eq. (1) on u_c and on u_v gives

(Eg/2 − E) a + Pk b = 0,
Pk a + (−Eg/2 − E) b = 0. (3)

A nonzero solution requires a vanishing determinant:

(Eg/2 − E)(−Eg/2 − E) − P²k² = 0.

The product of brackets is E² − Eg²/4, so

E² = Eg²/4 + P²k². (4)

The upper root, expanded for small k, is

E = (Eg/2)√(1 + 4P²k²/Eg²) ≈ Eg/2 + P²k²/Eg.

Comparison with Eg/2 + ħ²k²/2m* defines the edge mass m*:

P² = ħ²Eg/(2m*). (5)

The lower root is the mirror image, so the hole has the same mass. At fixed P the mass is proportional to the gap: a small gap makes light carriers.

**3. Imaginary k and the loop**

For real k, Eq. (4) gives |E| ≥ Eg/2. An energy inside the gap needs k² < 0, hence k = iκ with κ real. The wave is then exp(−κx) times a periodic function. In an infinite crystal it is inadmissible, since it grows without limit on one side. In a half-space x > 0, or in a layer of finite thickness, it is a legitimate part of a stationary state. The energy is real and is set by the state outside; κ is what has to be found. Equation (1) was obtained by differentiating exp(ikx), which is equally valid for complex k, so Eq. (4) can be continued directly.

With k² = −κ² and Eq. (5),

κ² = (Eg²/4 − E²)/P² = (2m*/ħ²)(Eg/2 − E)(Eg/2 + E)/Eg. (6)

The right side vanishes at both edges and is positive between them. Its derivative with respect to E is −2E/P², which is positive below midgap and negative above. The largest κ therefore occurs at E = 0:

κ_m = Eg/(2P) = (Eg/2)√(2m*/(ħ²Eg)) = √(m*Eg/2)/ħ. (7)

Dividing Eq. (6) by κ_m² = Eg²/(4P²) gives

(2E/Eg)² + (κ/κ_m)² = 1. (8)

This is an ellipse in the plane of κ and E. The half with κ > 0 describes decay towards positive x and runs from one band edge to the other; the half with κ < 0 describes decay towards negative x and closes the loop.

The factor √2 of Section 1 can now be traced. Let δ = Eg/2 − E be the depth below the conduction edge. Since Eg/2 + E = Eg − δ, Eq. (6) becomes

κ² = (2m*δ/ħ²)(1 − δ/Eg). (9)

The first factor is the one-band law. It holds for δ much smaller than Eg. At midgap δ = Eg/2, the bracket is 1/2, and the one-band law, which gives √(m*Eg)/ħ, is too large by √2. Below midgap it fails in kind as well: it makes κ keep growing, although the valence edge is approaching and κ must return to zero there.

**4. Numbers for GaAs**

It is convenient to use ħ²/2m0 = 0.03810 eV nm². Equation (5) then gives

P² = 0.03810 × 1.42/0.067 = 0.8075 eV² nm², P = 0.8986 eV nm,

and Eq. (7) gives

κ_m = 0.71/0.8986 = 0.790 nm⁻¹,

or 0.0418 per bohr. The amplitude falls by a factor e over 1/κ_m = 1.27 nm, and the density by the same factor over 1/(2κ_m) = 0.63 nm. Here density means the envelope density |a|² + |b|², without the variation inside each cell. At 3 nm the fraction of its value at the interface is

exp(−2 × 0.790 × 3) = 8.7 × 10⁻³,

if the GaAs is thick enough for the growing wave to be absent. This is the fraction for a single wave at normal incidence. A metal also feeds waves with a wave vector component parallel to the interface, which decay faster (Section 5), so the total penetrating density falls off more steeply. The one-band constant gives exp(−2 × 1.117 × 3) = 1.2 × 10⁻³.

Equations (6) and (9) give the following values. The last column is the conduction-band share of the density, derived in Section 5.

E (eV) | κ (nm⁻¹) | one-band κ | share
−0.60 | 0.422 | 1.518 | 0.077
−0.30 | 0.716 | 1.333 | 0.289
0.00 | 0.790 | 1.117 | 0.500
+0.30 | 0.716 | 0.849 | 0.711
+0.60 | 0.422 | 0.440 | 0.923

At E = 0.60 eV, which is 0.11 eV below the conduction edge, the one-band value is 4 % too large. The loop is flat near its top: a displacement of 0.30 eV from midgap lowers κ by only 9 %. The midgap value is therefore a fair estimate over a good part of the gap.

**5. How one band turns into the other**

With Eq. (7), the dispersion (4) can be written

E = P√(k² + κ_m²) = P√[(k − iκ_m)(k + iκ_m)]. (10)

The two bands are the two signs of one square root. To see how they are connected, carry k once around the point iκ_m without enclosing −iκ_m. Put k − iκ_m = ρ exp(iθ). When θ grows by 2π, the root of this factor acquires exp(iπ) = −1, while the root of the other factor returns to its starting value. Hence E becomes −E: a path that starts on the conduction band ends on the valence band. The points ±iκ_m are branch points, and the top of the loop is one of them. Going up the imaginary axis from k = 0, E falls from Eg/2 to zero at κ_m; returning on the other sign, E falls on to −Eg/2.

At the branch point the matrix of Eq. (3), with Pκ_m = Eg/2, is

H = (Eg/2) [ 1, i ; i, −1 ]. (11)

Its square is zero: the diagonal elements are proportional to 1 + i² = 0 and the off-diagonal ones to i − i = 0. Both eigenvalues are therefore zero. The condition a + ib = 0 leaves a single eigenvector, proportional to (1, i). A Hermitian matrix could not behave in this way, but H is not Hermitian for imaginary k. No physical solution is lost, because a stationary problem fixes E, not k. At E = 0 there are still two waves, one with k = +iκ_m and one with k = −iκ_m. For κ > κ_m, Eq. (10) gives an imaginary E, so for k along x this model has no stationary wave that decays faster than exp(−κ_m x). An electron that also has a wave vector component q parallel to the interface decays faster: in an isotropic band structure, q² is added to κ² at the same energy.

The composition of the wave follows from the first line of Eq. (3) with k = iκ:

b/a = i(Eg/2 − E)/(Pκ). (12)

Taking the squared modulus and inserting P²κ² = (Eg/2 − E)(Eg/2 + E),

|a|²/|b|² = (Eg/2 + E)/(Eg/2 − E).

The conduction share is thus

|a|²/(|a|² + |b|²) = (Eg/2 + E)/Eg = 1/2 + E/Eg. (13)

It changes linearly from 0 at the valence edge to 1 at the conduction edge. At midgap the wave belongs equally to both bands, which is why a description by either band alone is poor there.

Equation (12) also shows that b/a is imaginary. The velocity in this model is (1/ħ)∂H/∂k, whose matrix has P/ħ off the diagonal, and its expectation value is proportional to the real part of a*b. This is zero, so a single decaying wave carries no current. Current through a finite layer requires the decaying and the growing wave together.

**6. The area of the loop and tunnelling in a field**

Let a uniform field of strength F tilt the bands. An electron of fixed total energy then has a local energy, measured from the local midgap, that changes along x at the rate eF. Between the band edges it crosses a forbidden region of length Eg/(eF). If κ changes slowly over a distance 1/κ, the amplitude is reduced by exp(−∫κ dx) and the probability of passing from one band to the other is exp(−S), with

S = 2∫κ dx = (2/eF)∫κ dE.

The last integral, taken from −Eg/2 to Eg/2, is the area of half an ellipse with semi-axes Eg/2 and κ_m, namely (π/2)(Eg/2)κ_m. Hence

S = πEgκ_m/(2eF) = π√m* Eg^(3/2)/(2√2 ħeF). (14)

The slow-variation argument fixes the exponent but not a factor in front of it. That factor can be found from the motion in time. A uniform force makes k grow as ħ dk/dt = eF, and the amplitudes obey iħ dψ/dt = H(k)ψ. Replacing t by k gives

i dψ/dk = H(k)ψ/(eF). (15)

Choose units in which P = Eg/2 = 1. Then κ_m = 1 and S = π/(eF). Equation (15) was integrated numerically from k = −30 to k = 30, starting in the lower band. The probability of ending in the upper band is 0.0432 for eF = 1, where exp(−π) = 0.0432, and 0.2079 for eF = 2, where exp(−π/2) = 0.2079. To these digits the factor in front is one, even though S is not large.

For GaAs at 0.4 MV/cm = 0.04 V/nm, roughly the scale of its breakdown field, Eq. (14) gives

S = π × 1.42 × 0.790/(2 × 0.04) = 44.

The probability per passage is 7 × 10⁻²⁰. Only its rough magnitude has meaning, since a change of 6 % in κ_m alters it by a factor of about 14. In this model, tunnelling between the bands is negligible at that field. Since S varies as 1/F, the probability rises steeply in stronger fields.

**7. The free-electron term restored**

The term ħ²k²/2m0 in Eq. (1) adds the same energy to both diagonal elements. For k = iκ it equals −ħ²κ²/2m0, and the dispersion becomes

E = −ħ²κ²/2m0 ± P√(κ_m² − κ²), κ_m = Eg/(2P). (16)

Solved for k at a given energy in the gap, this equation also has a root at large real k, about 23 nm⁻¹ for GaAs at midgap. It lies far outside the range where two bands suffice and must be discarded. On the loop, E is real up to the same κ_m as before. The largest decay constant on the loop is still Eg/(2P), but it now lies at E = −ħ²κ_m²/2m0, below midgap. What changes is the relation between P and the masses. For small real k the edges curve as

1/m_c = 2P²/(ħ²Eg) + 1/m0,
1/m_v = 2P²/(ħ²Eg) − 1/m0, (17)

where m_v is the hole mass, assumed positive so that the valence edge is a maximum. The free-electron term cancels in the mean of the two:

κ_m = √(m̄Eg/2)/ħ, 1/m̄ = (1/m_c + 1/m_v)/2. (18)

If only m_c is known, Eq. (17) gives 1/m̄ = 1/m_c − 1/m0. Using m_c in place of m̄ in Eq. (7) then underestimates κ_m, and the correction factor is 1/√(1 − m_c/m0). For m_c = 0.067 m0 this raises κ_m by 3.5 % and puts the maximum 0.025 eV below midgap.

A crystal that can be solved without the two-band assumption shows how well Eq. (18) works. In atomic units (ħ = m0 = 1), take one dimension with V = 2v cos x, v = 0.020 hartree and period L = 2π bohr. Its lowest gap lies at the zone boundary, wave vector 1/2 per bohr, so k in the formulas is measured from there. Diagonalization in 13 plane waves gives a gap of 0.03998 hartree, and the curvatures at the edges give masses of 0.0739 and 0.0868. Equation (18) then predicts κ_m = 0.03995 per bohr, while the electron mass alone gives 0.03845.

The decay constant also follows directly from the Schrödinger equation. Two independent solutions are integrated across one period; the matrix that carries value and slope across it has determinant one, because the Wronskian is constant. Its eigenvalues are therefore reciprocal. In the gap they are −exp(κL) and −exp(−κL), the minus sign being the Bloch factor exp(iπ) of the zone boundary. The trace is −2 cosh(κL), which yields κ. Searching over the gap gives a maximum of 0.03995 per bohr, at 0.00080 hartree below midgap. Equation (18) reproduces the height to the digits shown, and ħ²κ_m²/2m0 = 0.00080 hartree accounts for the displacement. The electron mass alone gives a value 4 % too low. This crystal suits the model well: at the zone boundary the next bands lie about 1 hartree higher, 25 times the gap. Such close agreement should not be expected where other bands are nearer, as in GaAs.

**8. The model beside real GaAs**

Real GaAs breaks the assumption of two isolated bands. Spin-orbit coupling separates a split-off band from the valence edge by roughly Δ = 0.34 eV. The orbital state that couples to the conduction band, combined with spin 1/2, has weight 2/3 in the light-hole state and 1/3 in the split-off state. With ε = E + Eg/2 measured from the valence edge, and P_K the coupling to the undivided orbital state, eliminating the two valence amplitudes gives

ε − Eg = P_K²k² [2/(3ε) + 1/(3(ε + Δ))]. (19)

With P_K adjusted to keep m* = 0.067 m0, the numerical maximum of κ is 2.5 % above Eq. (7), or 6 % above it with the free-electron term included. The coupling can be expressed as the energy 2m0P_K²/ħ². The latter fit needs 21 eV; a rough independent value of 25 eV puts κ_m 2 % below Eq. (7) instead. Remote bands, which Eq. (19) omits, may account for the difference. Alternatively, a rough light-hole mass of 0.085 m0 in Eq. (18) gives an increase of 6 %. This mass depends on direction: about 0.090 m0 along [100] and 0.078 m0 along [111], which give 7 % and 4 %. These estimates overlap and must not be added. In Eq. (19) alone, a coupling of 28.8 eV, a value also in use for GaAs, would put κ_m 9 % below Eq. (7). With the free-electron term included, however, the edge mass would then be 0.050 m0, and at 25 eV it would be 0.057 m0, instead of 0.067 m0. Such couplings need remote-band terms that restore the mass, so the two lower values of κ_m are not predictions for GaAs. The isotropic estimates that keep the mass lie 2.5 to 6 % above Eq. (7). The warping of the valence bands makes the correction depend on direction: in an eight-band model with remote-band terms and the mass held at 0.067 m0, κ_m lies 3.5 to 5 % above Eq. (7) along [100] but 1 to 2 % below it along [111]. An error of up to about 10 % in κ_m is a cautious allowance.

The heavy-hole band does not couple to the conduction band in this model for k along x. Extending its one-band law to midgap with a rough mass of 0.35 m0, the value along [100] (it is larger along [111]), gives κ = 2.6 nm⁻¹. The extrapolation is crude, but such a wave would die out much sooner, leaving the light-hole loop to govern the density at depth.

The conditions of use matter too. Cooling widens the gap to roughly 1.52 eV; with P held fixed, κ_m is proportional to Eg and rises by 7 %. The inputs used above mix temperatures: 1.42 eV is the gap at 300 K, while 0.067 m0 is the low-temperature mass, the value at 300 K being about 0.063 m0. With matching pairs Eq. (7) gives about 0.77 nm⁻¹ at 300 K and 0.82 nm⁻¹ in the cold, on either side of 0.790 nm⁻¹. A field of 0.4 MV/cm shifts the local energy by 0.12 eV over 3 nm, which by Eq. (8) lowers the local κ there by 1.4 %. The field at a heavily doped contact can be larger: for a barrier of 0.71 eV and 10¹⁹ donors per cm³ it is about 1.4 MV/cm at the interface, and the local κ at 3 nm is about 14 % lower. At 300 K the Boltzmann factor for reaching the conduction edge from midgap is 1.2 × 10⁻¹², far below the 8.7 × 10⁻³ left by decay over 3 nm. These are bare exponentials, not currents, but they show why penetration can matter in a layer this thin. Defects at a real metal contact can add gap states of their own, which no bulk loop describes.
